TWO-PHONON PAIRING NEAR A FERROELECTRIC QUANTUM CRITICAL POINT

1. Premises and conventions

The polarisation field P(r,τ) of the soft mode is transverse, ∇·P = 0. It has two branches with the isotropic dispersion

ω_q² = ω_T² + c²q².

The lattice is harmonic and in its ground state. Its Lagrangian density is (1/2κ)[(∂P/∂t)² − ω_T²P² − c²Σ_ij(∂_iP_j)²], where 1/κ is the inertia of the field. Electrons of mass m fill one isotropic, spin-degenerate parabolic band to density n, so k_F = (3π²n)^(1/3).

A linear coupling through the electrostatic potential requires the bound charge −∇·P, which is zero here. A local isotropic coupling of the density to P with one gradient also has to be proportional to ∇·P, because this is the only scalar of that order. It vanishes as well. The coupling retained is therefore quadratic,

H_int = g ∫d³r n(r) P²(r).

Split n(r) into its mean n and the fluctuation δn(r). The mean adds g n P² to the potential energy density ω²P²/(2κ). If ω_0 is the zone-centre frequency of the undoped crystal, then

ω_T² = ω_0² + γn, γ = 2κg.   (1)

Below, ω_T is the frequency in the doped crystal, and ω_T² > 0 is assumed. The constant γ measures how the mode frequency responds to doping, and its square enters the prefactor of the pairing interaction.

2. Integrating out two phonons

Each transverse Fourier component is an oscillator of mass 1/κ. Its imaginary-time correlation function D_ij = ⟨P_iP_j⟩ has the transform

D_ij(q,ν) = ħκ Π_ij(q)/(ν² + ω_q²), Π_ij(q) = δ_ij − q_iq_j/q².

The statistical weight is exp(−S), and the fluctuation coupling contributes S_int = (g/ħ)∫dτ d³r δn P². To second order in g the effective action contains −½⟨S_int²⟩ (connected part). Wick's theorem for the harmonic field gives

⟨P²(x)P²(x′)⟩ (connected) = 2 Σ_ij [D_ij(x−x′)]².

For static density fluctuations, compare this with the action (1/ħ)∫dτ ½∫∫δn V δn′ of an instantaneous interaction V. The result is

V(r) = −(2g²/ħ) ∫dτ Σ_ij [D_ij(r,τ)]².

The Fourier transform of a product is a convolution. Write p = |q| and p′ = |q+Q|, let θ be the angle between q and q+Q, and let ω and ω′ be the two mode frequencies. Two elementary results are needed:

Tr Π(q)Π(q+Q) = 1 + cos²θ = 2 − sin²θ,

∫dν/(2π) 1/[(ν²+ω²)(ν′²+ω′²)] = 1/[2ωω′(ω+ω′)] with ν′ = ν.

Since gκ = γ/2,

V(Q) = −(ħγ²/2) ∫d³q/(2π)³ (2 − sin²θ)/[2ωω′(ω+ω′)].   (2)

The integrand is non-negative, so V(Q) is attractive for either sign of g.

The limit Q → 0 can be checked independently. The zero-point energy density of two branches is ħ∫d³q/(2π)³ ω_q. By equation (1), ∂²ω_q/∂n² = −γ²/(4ω_q³). The second density derivative of the energy is therefore −(ħγ²/4)∫d³q/(2π)³ ω_q⁻³, which equals V(Q → 0) from equation (2).

3. Reduction of the momentum integral

Set M = ω_T/c, E = √(p²+M²) and E′ = √(p′²+M²). Define L(Q) by

V(Q) = −A L(Q), A = ħγ²/(8π²c³).   (3)

At fixed Q, p′² = p² + Q² + 2pQ cos α, where α is the angle between q and Q. Hence d³q = 2π(pp′/Q)dp dp′ after the azimuthal integration. With p dp = E dE, equation (2) becomes

L(Q) = (1/2Q) ∫∫ dE dE′ (2 − sin²θ)/(E+E′).   (4)

The domain is |p−p′| ≤ Q ≤ p+p′. The continuum description is cut off at p+p′ = 2Λ, which reduces to the sphere q = Λ as Q → 0. All terms that vanish as Λ → ∞ at fixed M and Q are dropped.

Write L = L_s − R, where L_s comes from the 2 and R from sin²θ.

Scalar part. Let W = E+E′ and D = E−E′, so dE dE′ = dW dD/2. The triangle conditions are equivalent to

2Q²(p²+p′²) − Q⁴ − (p²−p′²)² ≥ 0.

Insert p²−p′² = WD and p²+p′² = (W²+D²)/2 − 2M². This gives

D² ≤ Q²[1 − 4M²/(W²−Q²)].

The D integration supplies twice the square root of the right-hand side, so

L_s = ∫ (dW/W) √[1 − 4M²/(W²−Q²)].

The lower limit is W = √(Q²+4M²). The upper limit may be taken as 2Λ, because W − (p+p′) vanishes as Λ → ∞. Let y be the square root in the integrand and β = √(1+4M²/Q²). Then W²/Q² = (β²−y²)/(1−y²), and

L_s = ∫_0^Y dy [y²/(1−y²) − y²/(β²−y²)] = artanh Y − β artanh(Y/β).

At the upper limit 1−Y → 2M²/W² with W = 2Λ, so artanh Y → ln(2Λ/M). Also artanh(1/β) = arsinh(Q/2M). Therefore

L_s(Q) = ln(2Λ/M) − √(1+4M²/Q²) arsinh(Q/2M).   (5)

Its limits are ln(2Λ/M) − 1 for Q → 0 and ln(2Λ/Q) for M → 0.

Transverse correction. Let s = p+p′ and d = p−p′. The triangle area gives

sin²θ = (s²−Q²)(Q²−d²)/(4p²p′²).

In terms of p and p′,

R(Q) = (1/2Q) ∫∫ dp dp′ pp′ sin²θ/[EE′(E+E′)].   (6)

This integral converges as Λ → ∞. Its integrand is non-negative and decreases as M increases, so 0 ≤ R ≤ R_0, where R_0 is the value at M = 0. To find R_0, put s = Qξ and d = Qη:

R_0 = ∫_1^∞ (dξ/ξ)(ξ²−1) K(ξ), K(ξ) = ∫_−1^1 dη (1−η²)/(ξ²−η²)².

Writing 1−η² = (ξ²−η²) − (ξ²−1) leads to

K(ξ) = [(ξ²+1)/ξ³] artanh(1/ξ) − 1/ξ².

With t = 1/ξ,

R_0 = ∫_0^1 dt [(1−t⁴) artanh(t)/t² − 1/t + t].

The power series of artanh gives the pieces:

∫_0^1 [artanh(t)/t² − 1/t]dt = 1 − ln 2,
∫_0^1 t² artanh(t) dt = (ln 2 + ½)/3,
∫_0^1 t dt = ½.

Hence

R_0 = (1 − ln 2) − (ln 2 + ½)/3 + ½ = (4/3)(1 − ln 2).   (7)

4. Average over the Fermi surface

The static s-wave coupling constant is defined as λ = −N_0⟨V⟩, with the density of states per spin N_0 = mk_F/(2π²ħ²). The average runs over pairs of points on the Fermi sphere. If ϑ is the angle between them, Q² = 2k_F²(1−cos ϑ), so the normalised weight is Q dQ/(2k_F²) for 0 ≤ Q ≤ 2k_F.

Let w = ω_T/(ck_F) and X = arsinh(1/w). The substitution Q = 2M sinh x turns the average of the second term of equation (5) into

2w² ∫_0^X x cosh²x dx = X√(1+w²) + w²X²/2 − ½.

Thus

λ = λ_0 𝓛,   λ_0 = N_0A = mγ²k_F/(16π⁴ħc³),   (8)

𝓛 = ln(2cΛ/ω_T) − X√(1+w²) − w²X²/2 + ½ − R̄(w).   (9)

Here R̄ is the Fermi-surface average of R. Measure momenta in units of k_F and integrate over Q first. With dp dp′ = ds dd/2 and pp′ = (s²−d²)/4, equation (6) gives

R̄(w) = ¼ ∫_0^∞ ds ∫_0^min(s,2) dd G(s,d)/[(s²−d²) e_+ e_− (e_+ + e_−)],   (10)

e_± = √[w² + (s±d)²/4],
G(s,d) = ∫_d^min(s,2) dQ (s²−Q²)(Q²−d²).

The factor ¼ includes both signs of d. The inner integral G is a polynomial on each side of s = 2.

5. The logarithm and its sensitivity

For w → ∞, X√(1+w²) → 1 and w²X² → 1. The integrand of equation (10) is bounded by its integrable form at w = 0 and tends to zero pointwise, so R̄ → 0 by dominated convergence. For w → 0, X → ln(2/w) and R̄ → R_0. The limits are

ω_T ≫ ck_F:  𝓛 → ln(2cΛ/ω_T) − 1,
ω_T ≪ ck_F:  𝓛 → ln(Λ/k_F) + ½ − (4/3)(1 − ln 2).

Consequently

𝓛 = ln[cΛ/max(ω_T, ck_F)] + C(w),   (11)

where C is continuous and has finite limits at both ends, and is therefore bounded. At fixed m, γ and c, the coupling λ is proportional to n^(1/3) times 𝓛. The larger of ω_T and ck_F cuts off the logarithm.

Now vary ω_T at fixed n. Since dX/dw = −1/[w√(1+w²)], differentiating equation (9) gives

−∂𝓛/∂ln ω_T = w²X² + dR̄/d ln w.   (12)

The logarithmic derivative of 1/[e_+e_−(e_+ + e_−)] with respect to w is

−w²[1/e_+² + 1/e_−² + 1/(e_+e_−)].

Its magnitude is at most 3. Hence |dR̄/d ln w| ≤ 3R̄, which vanishes as w → ∞. As w → 0 the derivative vanishes by dominated convergence. The relative sensitivity therefore has the limits

−∂ln λ/∂ln ω_T → 1/[ln(2cΛ/ω_T) − 1] for ω_T ≫ ck_F,
−∂ln λ/∂ln ω_T → 0 for ω_T ≪ ck_F.

At a fixed nonzero ω_T, the first regime is that of low density. The enhanced sensitivity is a relative one: the absolute change of λ carries the prefactor k_F and vanishes as n → 0.

If the undoped crystal is exactly critical, ω_0 = 0, equation (1) with γ > 0 gives ω_T = √(γn) and w ∝ n^(1/6). Then ck_F cuts off the logarithm as n → 0. A nonzero ω_0 instead makes w diverge in that limit. A displacement from the critical point thus changes which scale controls the low-density coupling.

6. Numerical illustration: a model of SrTiO₃ under pressure

Take a strained, electron-doped SrTiO₃ model whose undoped crystal is critical at a reference pressure. An additional hydrostatic pressure Δp raises ħ²ω_0² linearly, with an assumed slope of 20 meV²/GPa. The other assumed parameters are c = 6000 m/s, m = 2 electron masses, and a doping contribution ħ²γn of 50 meV² at n = 10²⁰ cm⁻³. They are held fixed under pressure.

The cutoff sphere has the volume of the cubic Brillouin zone, so Λ = (6π²)^(1/3)/a. The compiled room-temperature lattice constant a = 3.905 Å (Yubo Zhang 2017) gives Λ = 0.998 Å⁻¹ and ħcΛ = 39.4 meV.

Compare Δp = 0 with Δp = 0.8 GPa at two densities. Equations (1) and (8)–(10) give:

n = 10¹⁸ cm⁻³, ħck_F = 1.22 meV
  Δp = 0: ħω_T = 0.707 meV, 𝓛 = 3.15, λ = 0.0666
  Δp = 0.8 GPa: ħω_T = 4.06 meV, 𝓛 = 1.91, λ = 0.0404

n = 10¹⁹ cm⁻³, ħck_F = 2.63 meV
  Δp = 0: ħω_T = 2.24 meV, 𝓛 = 2.19, λ = 0.0998
  Δp = 0.8 GPa: ħω_T = 4.58 meV, 𝓛 = 1.70, λ = 0.0774

The largest ratios entering the large-cutoff expansion are ω_T/(cΛ) = 0.116 and 2k_F/Λ = 0.134.

The same pressure step lowers λ by 39 % at the lower density and by 22 % at the higher density. These couplings and reductions are results of the model with its assumed parameters. They show that the same pressure step lowers λ by a larger fraction at the lower density.